# Root-three coupling of three methyl donors to boron in trimethylborane: a program that tests the result

```python
"""Three methyl donors and the empty boron p orbital in trimethylborane.

Result under test: three equivalent pi-type C-H donors d1, d2, d3 couple to
boron p only through (d1+d2+d3)/sqrt(3), with strength sqrt(3)*h.
  eps_p, eps_d : energies of boron p and of one methyl donor
  h            : coupling of boron p to one donor
  t            : direct coupling between two donors
All are elements of a Fock matrix in symmetrically orthogonalized orbitals.
Energies are in eV and lengths in angstrom unless stated otherwise.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, dft

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOLTZMANN_EV = constants.k / constants.e
BC, CH, BH = 1.58, 1.09, 1.19
PROCESS_T = 1000.0


def build_molecule(torsions):
    """One methyl per torsion angle (degrees); remaining sites carry H."""
    atoms = [("B", (0.0, 0.0, 0.0))]
    z_axis = np.array([0.0, 0.0, 1.0])
    for site in range(3):
        phi = 2 * np.pi * site / 3
        radial = np.array([np.cos(phi), np.sin(phi), 0.0])
        side = np.array([-np.sin(phi), np.cos(phi), 0.0])
        if site >= len(torsions):
            atoms.append(("H", tuple(BH * radial)))
            continue
        carbon = BC * radial
        atoms.append(("C", tuple(carbon)))
        for k in range(3):
            tau = np.radians(torsions[site] + 120.0 * k)
            across = np.cos(tau) * side + np.sin(tau) * z_axis
            # tetrahedral B-C-H angle: cosine with the outward axis is 1/3
            bond = radial / 3 + np.sqrt(8.0) / 3 * across
            atoms.append(("H", tuple(carbon + CH * bond)))
    return gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)


def solve(torsions, functional=None):
    """Return molecule, mean-field object and orthogonalized Fock matrix."""
    mol = build_molecule(torsions)
    if functional is None:
        mf = scf.RHF(mol)
    else:
        mf = dft.RKS(mol)
        mf.xc = functional
        mf.grids.level = 1
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.kernel()
    assert mf.converged
    values, vectors = np.linalg.eigh(mf.get_ovlp())
    inverse_root = (vectors / np.sqrt(values)) @ vectors.T
    fock = inverse_root @ mf.get_fock() @ inverse_root * HARTREE_EV
    return mol, mf, fock


def ao_index(mol):
    return {(a[0], a[2] + a[3]): i
            for i, a in enumerate(mol.ao_labels(fmt=None))}


def pi_matrices(mol, fock, n_methyl):
    """Odd-in-z Fock matrix, then the same in p, donors, antibonding order."""
    index = ao_index(mol)
    size = 1 + 2 * n_methyl
    odd = np.zeros((mol.nao_nr(), size))
    odd[index[(0, "2pz")], 0] = 1.0
    for m in range(n_methyl):
        carbon = 1 + 4 * m
        odd[index[(carbon, "2pz")], 1 + 2 * m] = 1.0
        odd[index[(carbon + 2, "1s")], 2 + 2 * m] = np.sqrt(0.5)
        odd[index[(carbon + 3, "1s")], 2 + 2 * m] = -np.sqrt(0.5)
    pi_fock = odd.T @ fock @ odd
    local = np.zeros((size, size))
    local[0, 0] = 1.0
    for m in range(n_methyl):
        rows = slice(1 + 2 * m, 3 + 2 * m)
        _, vec = np.linalg.eigh(pi_fock[rows, rows])
        vec = vec * np.sign(vec[0])  # common phase on every carbon
        local[rows, 1 + m] = vec[:, 0]
        local[rows, 1 + n_methyl + m] = vec[:, 1]
    return pi_fock, local.T @ pi_fock @ local


def donor_couplings(mol, fock):
    """Boron p coupling to all filled C-H orbitals of each methyl (norms).

    The lowest four orbitals of a methyl block are its core and three C-H
    bonding orbitals; no mirror plane is needed.
    """
    p_row = fock[ao_index(mol)[(0, "2pz")]]
    slices = mol.aoslice_by_atom()
    result = []
    for m in range(3):
        rows = slice(slices[1 + 4 * m, 2], slices[4 + 4 * m, 3])
        _, vec = np.linalg.eigh(fock[rows, rows])
        result.append(np.linalg.norm(p_row[rows] @ vec[:, :4]))
    return np.array(result)


# Reference molecule and model parameters
mol, mf, fock = solve([0.0, 0.0, 0.0])
pi_fock, ordered = pi_matrices(mol, fock, 3)
block = ordered[:4, :4]
eps_p, eps_d, h, t = block[0, 0], block[1, 1], block[0, 1], block[1, 2]

# Equivalence under the threefold rotation
assert np.allclose(block[0, 1:], h, atol=1e-4)
assert np.allclose(np.diag(block)[1:], eps_d, atol=1e-4)
assert np.allclose([block[1, 3], block[2, 3]], t, atol=1e-4)

# Donor eigenstates found numerically, without assuming their form
donor_levels, donor_states = np.linalg.eigh(block[1:, 1:])
state_couplings = np.abs(block[0, 1:] @ donor_states)
order = np.argsort(state_couplings)
assert np.allclose(state_couplings[order], [0, 0, np.sqrt(3) * abs(h)],
                   atol=1e-3)
assert np.allclose(donor_levels[order], [eps_d - t, eps_d - t, eps_d + 2 * t],
                   atol=1e-3)

# Level formula for one, two and three donors against diagonalization
rises = []
for n in (1, 2, 3):
    matrix = block[:n + 1, :n + 1]
    gap_n = eps_p - eps_d - (n - 1) * t
    centre = (eps_p + eps_d + (n - 1) * t) / 2
    half_split = np.sqrt(gap_n**2 / 4 + n * h**2)
    predicted = [centre - half_split, centre + half_split]
    predicted += [eps_d - t] * (n - 1)
    numeric = np.linalg.eigvalsh(matrix)
    assert np.allclose(numeric, np.sort(predicted), atol=1e-3)
    rises.append(numeric[-1] - eps_p)
    # weak-coupling limit: boron coupling reduced twentyfold
    weak = matrix.copy()
    weak[0, 1:] *= 0.05
    weak[1:, 0] *= 0.05
    weak_rise = np.linalg.eigvalsh(weak)[-1] - eps_p
    assert np.isclose(weak_rise, n * (0.05 * h)**2 / gap_n, rtol=2e-3)
gap = eps_p - eps_d - 2 * t
second_order = 3 * h**2 / gap

# Boron p population: formula against eigenvectors
_, model_states = np.linalg.eigh(block)
population_model = 2 * np.sum(model_states[0, :3]**2)
population_formula = 1 - gap / np.sqrt(gap**2 + 12 * h**2)
assert np.isclose(population_model, population_formula, atol=1e-4)

# Full pi space, including C-H antibonding orbitals
pi_levels, pi_states = np.linalg.eigh(pi_fock)
mo_levels = mf.mo_energy * HARTREE_EV
occupied = mf.mo_occ > 0
for number, level in enumerate(pi_levels):
    group = mo_levels[occupied] if number < 3 else mo_levels[~occupied]
    assert np.min(np.abs(group - level)) < 2e-3
lumo = mo_levels[~occupied].min()
assert abs(lumo - pi_levels[3]) < 2e-3
population_full = 2 * np.sum(pi_states[0, :3]**2)

# Delete boron p from the converged Fock matrix, which is kept fixed:
# levels without boron p weight must stay, others must move
without_p = np.linalg.eigvalsh(pi_fock[1:, 1:])
p_weight = pi_states[0]**2
dark = p_weight < 1e-6
assert dark.sum() == 4 and dark[:3].sum() == 2
for level, is_dark in zip(pi_levels, dark):
    distance = np.min(np.abs(without_p - level))
    assert (distance < 1e-3) if is_dark else (distance > 1e-2)
full_drop = without_p[:3].sum() - pi_levels[:3].sum()

# A real molecule with one methyl
mol_one, mf_one, fock_one = solve([0.0])
_, ordered_one = pi_matrices(mol_one, fock_one, 1)
h_one = ordered_one[0, 1]
molecule_ratio = np.sqrt(3) * h / h_one
# h is only approximately transferable: orthogonalization tails and the
# self-consistent field differ between the two molecules
assert abs(molecule_ratio / np.sqrt(3) - 1) < 0.15

# Turning one methyl, with every filled C-H orbital retained
reference_norms = donor_couplings(mol, fock)
assert np.allclose(reference_norms, abs(h), atol=1e-3)
rotation_data = []
for angle in (30.0, 60.0, 90.0):
    mol_r, mf_r, fock_r = solve([angle, 0.0, 0.0])
    norms = donor_couplings(mol_r, fock_r)
    total = np.linalg.norm(norms)
    cost = (mf_r.e_tot - mf.e_tot) * HARTREE_EV * 1000
    assert abs(total / (np.sqrt(3) * abs(h)) - 1) < 0.05
    rotation_data.append((angle, norms[0], total, cost))

# Dependence on the electronic-structure method
mol_k, mf_k, fock_k = solve([0.0, 0.0, 0.0], "pbe0")
_, ordered_k = pi_matrices(mol_k, fock_k, 3)
# the finite integration grid is not exactly threefold symmetric
assert np.ptp(ordered_k[0, 1:4]) < 0.02
h_k = ordered_k[0, 1:4].mean()
gap_k = (ordered_k[0, 0] - np.diag(ordered_k)[1:4].mean()
         - 2 * np.mean([ordered_k[1, 2], ordered_k[1, 3], ordered_k[2, 3]]))
rise_k = np.sqrt(gap_k**2 / 4 + 3 * h_k**2) - gap_k / 2

raw_overlap = mf.get_ovlp()[ao_index(mol)[(0, "2pz")],
                            ao_index(mol)[(1, "2pz")]]
print("Trimethylborane, RHF/STO-3G, fixed round geometry")
print(f"B-C length: {BC:.2f} angstrom")
print(f"C-H length: {CH:.2f} angstrom")
print(f"B-C-H angle: {np.degrees(np.arccos(-1 / 3)):.2f} degrees")
print(f"raw B 2pz - C 2pz overlap: {raw_overlap:.4f} (no unit)")
print(f"boron p energy eps_p: {eps_p:.4f} eV")
print(f"methyl donor energy eps_d: {eps_d:.4f} eV")
print(f"donor-donor coupling t: {t:.4f} eV")
for number, value in enumerate(block[0, 1:], 1):
    print(f"coupling of boron p to methyl {number}: {value:.4f} eV")
print(f"symmetric coupling magnitude: {state_couplings.max():.4f} eV")
print(f"ratio to single coupling: {state_couplings.max()/abs(h):.5f}")
print(f"largest other coupling: {state_couplings[order[1]]:.1e} eV")
print(f"symmetric donor level: {donor_levels[order[2]]:.4f} eV")
print(f"uncoupled donor pair: {donor_levels[order[0]]:.4f} eV")
print(f"gap to symmetric donor: {gap:.4f} eV")
for number, rise in enumerate(rises, 1):
    print(f"model p-level rise, {number} donor(s): {rise:.4f} eV")
print(f"rise ratio, three donors to one: {rises[2]/rises[0]:.4f}")
print(f"second-order rise, three donors: {second_order:.4f} eV")
print(f"model lower symmetric level: {eps_d + 2*t - rises[2]:.4f} eV")
print(f"model upper level: {eps_p + rises[2]:.4f} eV")
print(f"boron p population, model: {population_model:.4f} electrons")
print("With C-H antibonding pi orbitals restored")
print(f"drop of filled symmetric level, fixed Fock matrix: {full_drop:.4f} eV")
print(f"boron p population: {population_full:.4f} electrons")
print(f"lowest empty orbital: {lumo:.4f} eV")
print("Methylborane, same method and bond lengths")
print(f"B-H length: {BH:.2f} angstrom")
print(f"single-methyl coupling: {h_one:.4f} eV")
print(f"trimethyl symmetric / methylborane: {molecule_ratio:.4f}")
print("One methyl turned, other atoms fixed")
for angle, single, total, cost in rotation_data:
    print(f"{angle:.0f} deg: turned-methyl coupling {single:.4f} eV")
    print(f"{angle:.0f} deg: total coupling {total:.4f} eV")
    print(f"{angle:.0f} deg: energy change {cost:.2f} meV")
print(f"kT at {PROCESS_T:.0f} K: {BOLTZMANN_EV*PROCESS_T*1000:.2f} meV")
print("PBE0/STO-3G, same trimethylborane geometry")
print(f"mean single coupling: {h_k:.4f} eV")
print(f"gap to symmetric donor: {gap_k:.4f} eV")
print(f"model p-level rise: {rise_k:.4f} eV")
print("no test failed")
```

Printed output:

```
Trimethylborane, RHF/STO-3G, fixed round geometry
B-C length: 1.58 angstrom
C-H length: 1.09 angstrom
B-C-H angle: 109.47 degrees
raw B 2pz - C 2pz overlap: 0.1838 (no unit)
boron p energy eps_p: 7.2490 eV
methyl donor energy eps_d: -13.5183 eV
donor-donor coupling t: 0.1661 eV
coupling of boron p to methyl 1: -3.1863 eV
coupling of boron p to methyl 2: -3.1863 eV
coupling of boron p to methyl 3: -3.1863 eV
symmetric coupling magnitude: 5.5189 eV
ratio to single coupling: 1.73205
largest other coupling: 6.2e-13 eV
symmetric donor level: -13.1861 eV
uncoupled donor pair: -13.6845 eV
gap to symmetric donor: 20.4351 eV
model p-level rise, 1 donor(s): 0.4779 eV
model p-level rise, 2 donor(s): 0.9425 eV
model p-level rise, 3 donor(s): 1.3952 eV
rise ratio, three donors to one: 2.9196
second-order rise, three donors: 1.4905 eV
model lower symmetric level: -14.5813 eV
model upper level: 8.6442 eV
boron p population, model: 0.1201 electrons
With C-H antibonding pi orbitals restored
drop of filled symmetric level, fixed Fock matrix: 1.4082 eV
boron p population: 0.1233 electrons
lowest empty orbital: 7.5265 eV
Methylborane, same method and bond lengths
B-H length: 1.19 angstrom
single-methyl coupling: -3.2141 eV
trimethyl symmetric / methylborane: 1.7171
One methyl turned, other atoms fixed
30 deg: turned-methyl coupling 3.1840 eV
30 deg: total coupling 5.5165 eV
30 deg: energy change 10.48 meV
60 deg: turned-methyl coupling 3.1818 eV
60 deg: total coupling 5.5142 eV
60 deg: energy change 21.20 meV
90 deg: turned-methyl coupling 3.1840 eV
90 deg: total coupling 5.5165 eV
90 deg: energy change 10.48 meV
kT at 1000 K: 86.17 meV
PBE0/STO-3G, same trimethylborane geometry
mean single coupling: -2.2200 eV
gap to symmetric donor: 11.7892 eV
model p-level rise: 1.1433 eV
no test failed
```
